# Deuteron electric polarizability and the deuterium 1S shift

## Problem

The deuteron is a loosely bound proton-neutron pair. In an electric field its proton is displaced against its neutron, and the atomic electron supplies such a field. Treat the nucleus in the zero-range picture: the bound S wave has its exterior form, and the P waves reached by a dipole transition are free. Neglect the D state.

Use atomic units, $\hbar=e=m_e=1$, so that $c=1/\alpha_{\rm fs}$ and the electron rest energy is $c^2$. Let $\mu$ be the proton-neutron reduced mass, $f=m_n/(m_n+m_p)$, $B$ the binding energy and $\kappa=\sqrt{2\mu B}$. The effective range $\rho$ is defined at the bound-state pole by

$$k\cot\delta=-\kappa+\tfrac12\rho\,(k^2+\kappa^2)+\dots$$

1. Find the normalization of the exterior wave function in terms of $\kappa$ and $\rho$.
2. Derive the static electric polarizability $\alpha_E$, defined by the energy $-\tfrac12\alpha_E F^2$ in a uniform field $F$, and evaluate it.
3. Find how the excitation energies contribute to $\alpha_E$.
4. Derive the resulting shift of the deuterium 1S level for $B\gg c^2$, and evaluate it.

For the numbers take $B=2.22457\times10^6$ eV and the model value $\rho=1.75\times10^{-5}$ Å, chosen close to the measured effective range of about $1.8\times10^{-5}$ Å.

## Solution

### 1. Normalization

Let $u_k(r)$ be the S-wave radial function, with $u_k(0)=0$. Outside the short-range potential $V$ it equals

$$v_k=\cos kr+\cot\delta\,\sin kr ,$$

and $v_k$ is continued to $r=0$ as a free solution. The bound function $u_B$ likewise joins $v_B=e^{-\kappa r}$. From $u_k''=(2\mu V-k^2)u_k$ and $u_B''=(2\mu V+\kappa^2)u_B$,

$$(u_k'u_B-u_ku_B')'=-(k^2+\kappa^2)u_ku_B .$$

The functions $v$ obey the same identity. Subtract the two and integrate from zero to a point outside the potential. The upper limit cancels because $u=v$ there. At the origin the $u$ terms vanish, while $v_k=v_B=1$, $v_k'=k\cot\delta$ and $v_B'=-\kappa$. Therefore

$$k\cot\delta+\kappa=(k^2+\kappa^2)\int_0^\infty(v_kv_B-u_ku_B)\,dr .$$

As $k^2\to-\kappa^2$ the integral tends to $\rho/2$, by the definition of $\rho$, and $u_k\to u_B$. Thus

$$\frac{\rho}{2}=\int_0^\infty(e^{-2\kappa r}-u_B^2)\,dr,\qquad \int_0^\infty u_B^2\,dr=\frac1{2\kappa}-\frac\rho2=\frac{1-\kappa\rho}{2\kappa}.$$

The normalized radial function is $Nu_B$, with tail $Ne^{-\kappa r}$ and

$$N^2=\frac{2\kappa}{1-\kappa\rho},\qquad \kappa\rho<1 .$$

The factor $1/(1-\kappa\rho)$ exceeds one because $u_B$ holds less probability at short range than the continued exponential, so more of it lies in the tail. Below, $u_B$ is replaced by $e^{-\kappa r}$ inside dipole integrals, where powers of $r$ suppress the interior, but $N$ is kept.

### 2. Static polarizability

With $\mathbf r$ pointing from neutron to proton, the proton lies at $f\mathbf r$ from the centre of mass. The dipole is $\mathbf d=f\mathbf r$ and the perturbation is $-fFz$. Comparing the second-order energy with $-\tfrac12\alpha_EF^2$ gives

$$\alpha_E=2f^2\langle0|z\,(H_0+B)^{-1}z|0\rangle .$$

Here $\psi_0=Ne^{-\kappa r}/(\sqrt{4\pi}\,r)$. Write the solution of $(H_0+B)\phi=z\psi_0$ as $\phi=N(w/r)\cos\theta/\sqrt{4\pi}$. For free P waves

$$-w''+\frac{2}{r^2}w+\kappa^2w=2\mu re^{-\kappa r}.$$

Setting $w=ge^{-\kappa r}$ turns this into

$$-g''+2\kappa g'+\frac{2g}{r^2}=2\mu r .$$

For $g=ar^2$ the left side is $-2a+4\kappa ar+2a=4\kappa ar$, so $a=\mu/(2\kappa)$. The homogeneous solutions either grow at infinity or are singular at the origin and are excluded. Hence $w=\mu r^2e^{-\kappa r}/(2\kappa)$.

The angular average of $\cos^2\theta$ is $1/3$, and $\int_0^\infty r^3e^{-2\kappa r}dr=6/(2\kappa)^4=3/(8\kappa^4)$, so

$$\alpha_E=\frac{2f^2N^2}{3}\int_0^\infty re^{-\kappa r}w\,dr
=\frac{2f^2N^2}{3}\,\frac{\mu}{2\kappa}\,\frac{3}{8\kappa^4}
=\frac{f^2\mu}{4\kappa^4(1-\kappa\rho)} .$$

For equal nucleon masses $M$, $f=1/2$ and $\mu=M/2$, which gives $M/[32\kappa^4(1-\kappa\rho)]$. At fixed $\rho$ and $B\to0$ the result grows as $B^{-2}$: one power comes from the squared size $1/\kappa^2$, the other from the energy denominator.

**Numbers.** The masses give $\mu=918.709$, $f=0.500344$ and $\kappa=2.31606\times10^4$ Å$^{-1}$. With $\kappa$ in Å$^{-1}$ and the Bohr radius $a_0=0.529177$ Å, the value at $\rho=0$ is

$$\frac{f^2\mu}{4\kappa^4a_0}=\frac{0.250344\times918.709}{4(2.31606\times10^4)^4(0.529177)}\ \text{Å}^3=3.776\times10^{-16}\ \text{Å}^3 .$$

Since $\kappa\rho=0.4053$, the normalization factor is $1.6816$, and

$$\alpha_E=6.35\times10^{-16}\ \text{Å}^3=0.635\ \text{fm}^3 .$$

The effective range thus raises the polarizability by 68 percent over its $\rho=0$ value. Changing $\rho$ to $1.70$ or $1.80\times10^{-5}$ Å gives $6.23$ or $6.48\times10^{-16}$ Å$^3$, a change of about 2 percent.

A square well with the same $\kappa$ and $\rho$, again with free P waves, gives $0.9956$ times the zero-range value. In that model, replacing the interior wave function in the dipole integrals costs about 0.4 percent. This comparison does not measure the effect of P-wave forces or of the D state.

### 3. Excitation spectrum

The free P-wave radial functions, normalized in $k$, are $\sqrt{2/\pi}\,krj_1(kr)$, where $krj_1(kr)=\sin kr/(kr)-\cos kr$. The required integral is

$$\int_0^\infty re^{-\kappa r}\left[\frac{\sin kr}{kr}-\cos kr\right]dr
=\frac1{k^2+\kappa^2}-\frac{\kappa^2-k^2}{(k^2+\kappa^2)^2}
=\frac{2k^2}{(k^2+\kappa^2)^2}.$$

The excitation energy is $E=(k^2+\kappa^2)/(2\mu)=B(1+x^2)$, with $x=k/\kappa$. Squaring the matrix element and dividing by $E$ gives the weight of each state in $\alpha_E$,

$$\frac{x^4}{(1+x^2)^5}\,dx .$$

The shift will need the mean of $\ln E$. Define

$$I(s)=\int_0^\infty\frac{x^4dx}{(1+x^2)^s}=\frac{\Gamma(5/2)\Gamma(s-5/2)}{2\Gamma(s)} .$$

Differentiation with respect to $s$ brings down $-\ln(1+x^2)$. With $D(z)=d\ln\Gamma/dz$,

$$\left\langle\ln\frac EB\right\rangle=-\frac{I'(5)}{I(5)}=D(5)-D(5/2).$$

The recurrence $D(z+1)=D(z)+1/z$ and $D(1/2)=D(1)-2\ln2$ give $D(5)=D(1)+25/12$ and $D(5/2)=D(1)-2\ln2+8/3$. Therefore

$$\left\langle\ln\frac EB\right\rangle=2\ln2-\frac7{12}=0.80296 .$$

The logarithmic mean energy is $4.97\times10^6$ eV, about 2.2 times $B$.

### 4. Why the static energy is insufficient

An electron at distance $r$ produces a field $1/r^2$, which suggests the energy $-\tfrac12\alpha_E\langle r^{-4}\rangle$. For an S state the density is finite at the origin, and $\int r^2r^{-4}dr$ diverges there. At short distance the electron's motion is not slow compared with the nuclear response, so the energy denominators must be kept.

The important momenta are large on the atomic scale. The atomic wave function can then be replaced by $\psi(0)$ and the electron taken initially at rest. For Coulomb exchange and a nonrelativistic electron, the interaction $-\mathbf d\cdot\mathbf r/r^3$ has a Fourier transform of magnitude $4\pi|\mathbf d\cdot\mathbf K|/K^2$. After averaging over directions, second-order perturbation theory gives

$$\Delta E_C=-|\psi(0)|^2\int\frac{d^3K}{(2\pi)^3}\frac{16\pi^2}{3K^2}
\sum_n\frac{|\mathbf d_{n0}|^2}{E_n+K^2/2}.$$

For one level, the definition of $\alpha_E$ means $|\mathbf d_{n0}|^2/3=\alpha_EE/2$. Thus

$$\Delta E_C=-4\alpha_EE|\psi(0)|^2\int_0^\infty\frac{dK}{E+K^2/2}
=-2\sqrt2\,\pi\sqrt E\,\alpha_E|\psi(0)|^2 .$$

This is finite, but it assumes $E\ll c^2$. Here $B/c^2=4.353$, so a relativistic electron is required.

To prepare that calculation, introduce the response at imaginary frequency,

$$\alpha_E(i\nu)=\frac23\sum_n\frac{|\mathbf d_{n0}|^2E_n}{E_n^2+\nu^2},$$

and use, with $\epsilon=K^2/2$,

$$\frac1{E+\epsilon}=\frac1\pi\int_{-\infty}^{\infty}d\nu\,\frac{E}{E^2+\nu^2}\,\frac{\epsilon}{\epsilon^2+\nu^2},\qquad \frac{\epsilon}{\epsilon^2+\nu^2}=\frac{2K^2}{K^4+4\nu^2}.$$

With $\nu=cq_0$ the Coulomb energy becomes

$$\Delta E_C=-\frac{c|\psi(0)|^2}{2\pi^2}\int dq_0\,d^3K\,\alpha_E(icq_0)\frac4{K^4+4c^2q_0^2}. \tag{A}$$

### 5. Relativistic electron

Let the exchanged four-momentum be $k=(\omega,\mathbf K)$, with $k^2=\omega^2-K^2$, and let the electron have $p=(c,\mathbf0)$. In the gauge with zero scalar potential the nucleus couples through $-\mathbf d\cdot\mathbf E$. Each photon line contains $(\delta_{ij}-K_iK_j/\omega^2)/k^2$, and the two electric fields supply a factor $\omega^2$.

The direct electron term is

$$\frac{\bar u\gamma^i(\gamma\cdot p-\gamma\cdot k+c)\gamma^ju}{k^2-2c\omega}.$$

Because $\gamma^0u=u$, one has $c(\gamma^0+1)\gamma^ju=c\gamma^j(1-\gamma^0)u=0$. The part of $-\gamma\cdot k$ with spatial matrices leaves three spatial matrices between rest spinors, which vanishes. The remaining part is

$$-\omega\,\bar u\gamma^i\gamma^0\gamma^ju=\omega\,\bar u\gamma^i\gamma^ju\ \to\ -\omega\delta_{ij},$$

where the arrow keeps the part symmetric in $i,j$, since the photon tensor is symmetric. Adding the crossed term, $k\to-k$, gives

$$-\omega\delta_{ij}\left[\frac1{k^2-2c\omega}-\frac1{k^2+2c\omega}\right]
=-\frac{4c\omega^2\delta_{ij}}{k^4-4c^2\omega^2}.$$

The photon tensor $\delta_{ij}-K_iK_j/\omega^2$ has two transverse eigenvalues $1$ and one longitudinal eigenvalue $k^2/\omega^2$. The trace of its square is $2+k^4/\omega^4$. Multiplying by $\omega^2/k^4$ and by the electron term yields

$$-4c\,\frac{1+2\omega^4/k^4}{k^4-4c^2\omega^2}.$$

The Feynman prescription puts the positive-frequency poles below the real axis and the negative-frequency poles above it, so the contour can be turned to $\omega=iq_0$ without crossing a pole. Then $k^2=-Q^2$, with $Q^2=q_0^2+K^2$. In the nonrelativistic region $q_0\ll K$ the expression must reproduce (A), which fixes the overall constant:

$$\Delta E=-\frac{c|\psi(0)|^2}{2\pi^2}\int dq_0\,d^3K\,\alpha_E(icq_0)
\frac{4(1+2q_0^4/Q^4)}{Q^4+4c^2q_0^2}. \tag{B}$$

The first term in the numerator is Coulomb exchange, the second transverse exchange.

### 6. One excited level

Set $q_0=Q\cos\theta$ and $K=Q\sin\theta$, so that $dq_0d^3K=4\pi Q^3\sin^2\theta\,dQ\,d\theta$ with $0\le\theta\le\pi$. For one level let $\varepsilon=E/c^2$. Its response is $\alpha_E/(1+Q^2/b^2)$ with $b=\varepsilon c/|\cos\theta|$. With $a=2c|\cos\theta|$ and $t=Q^2$, the radial integral is

$$\frac12\int_0^\infty\frac{b^2dt}{(t+a^2)(t+b^2)}
=\frac{\ln(b/a)}{1-a^2/b^2},\qquad \frac ba=\frac{\varepsilon}{2\cos^2\theta}.$$

The prefactor is $(c/2\pi^2)(4\pi)(4)=8c/\pi$. Thus $\Delta E=-5c\,\alpha_E|\psi(0)|^2g(\varepsilon)$, with

$$g(\varepsilon)=\frac8{5\pi}\int_0^\pi
\frac{\sin^2\theta(1+2\cos^4\theta)\ln[\varepsilon/(2\cos^2\theta)]}{1-4\cos^4\theta/\varepsilon^2}\,d\theta .$$

For $\varepsilon\gg1$ the denominator tends to one. The angular averages are

$$A_n=\frac1\pi\int_0^\pi\cos^{2n}\theta\,d\theta=\frac{\Gamma(n+1/2)}{\sqrt\pi\,\Gamma(n+1)},$$

or $1,\frac12,\frac38,\frac5{16}$ for $n=0,1,2,3$. Since $dA_n/dn$ inserts $\ln\cos^2\theta$, the corresponding logarithmic averages are $A_n(h_n-2\ln2)$, with $h_n=0,1,\frac76,\frac{37}{30}$.

The weight is $1-\cos^2\theta+2\cos^4\theta-2\cos^6\theta$. Its average is $5/8$, and its average with $\ln\cos^2\theta$ is

$$-\frac54\ln2-\frac12+\frac78-\frac{37}{48}=-\frac54\ln2-\frac{19}{48}.$$

Consequently

$$g\to\frac85\left[\frac58\ln\frac\varepsilon2+\frac54\ln2+\frac{19}{48}\right]
=\ln(2\varepsilon)+\frac{19}{30}.$$

The Coulomb part alone has weight $1-\cos^2\theta$. The same averages give $g_C\to\frac45[\ln(2\varepsilon)+1]$, leaving $\frac15\ln(2\varepsilon)-\frac16$ for transverse exchange.

### 7. The 1S shift

Each level enters with its share of $\alpha_E$. Averaging with the result of section 3,

$$\ln\frac{2B}{c^2}+2\ln2-\frac7{12}+\frac{19}{30}=\ln\frac{8B}{c^2}+\frac1{20},$$

so that

$$\Delta E_{1S}=-5c\,|\psi(0)|^2\alpha_E\left[\ln\frac{8B}{c^2}+\frac1{20}\right],\qquad |\psi(0)|^2=\frac{m_r^3}{\pi},$$

where $m_r$ is the electron-deuteron reduced mass. The shift is negative, as expected for an induced dipole.

**Numbers.** The contact density is $2.1463$ Å$^{-3}$. With the Hartree energy $27.2114$ eV, the scale is

$$5(137.036)(2.1463)(6.350\times10^{-16})(27.2114)\ \text{eV}=2.541\times10^{-11}\ \text{eV}.$$

The bracket is $\ln(8\times4.35337)+0.05=3.600$, and the closed formula gives $-9.15\times10^{-11}$ eV. Averaging the full $g(\varepsilon)$ over the spectrum replaces the bracket by $3.621$. The correction is only 0.6 percent of the closed result, although $B/c^2$ is just 4.4. The final value is

$$\Delta E_{1S}=-9.20\times10^{-11}\ \text{eV},\qquad \Delta E_{1S}/h=-22.2\ \text{kHz}.$$

Coulomb exchange supplies 88 percent. The large-$\varepsilon$ expressions explain this: the mean of $\ln(2\varepsilon)$ is $3.600-19/30=2.967$, so the Coulomb part is $0.8\times3.967=3.17$ and the transverse part $0.593-0.167=0.43$.

The nonrelativistic expression of section 4 corresponds to $g=(2\sqrt2\,\pi/5)\sqrt\varepsilon$. At the logarithmic mean energy, $\varepsilon=9.72$, this is $5.5$, about half as large again as $3.62$. Relativistic electron motion is therefore essential to the size of the shift.

For another S state the nuclear and loop factors are unchanged, and $|\psi_{nS}(0)|^2\propto n^{-3}$. The 2S shift is one eighth of the 1S shift, $-1.15\times10^{-11}$ eV.

### 8. Range of validity

The 2 percent change of $\alpha_E$ found for the two alternative values of $\rho$ carries over to the shift, because $\rho$ enters it through $\alpha_E$ alone in this model. The dipole approximation requires exchanged momenta below $\kappa$. At the logarithmic mean energy, $E/c$ is about $2.5\times10^3$ Å$^{-1}$, or $0.11\kappa$, which supports the approximation. It does not bound the error, because the loop integral falls off slowly at large momentum: in this model about 5 percent of the shift comes from electron momenta $K>\kappa$.

The calculation omits P-wave nuclear forces, magnetic polarizability, higher multipoles, nuclear recoil in the loop and Coulomb distortion of the intermediate electron. The shift is also separate from the elastic finite-size shift. The value $-22.2$ kHz is thus the electric-dipole result of the stated model, not a complete nuclear-structure correction. The numerical output below lists the inputs and intermediate values.

## Values computed for the example and the checks

```
Electron rest energy: 510998.95 eV
Proton rest energy: 9.382721e+08 eV
Neutron rest energy: 9.395654e+08 eV
Deuteron binding energy B: 2.22457e+06 eV
Hartree energy: 27.211386 eV
Bohr radius: 0.52917721 angstrom
Speed of light c: 137.035999 atomic units
Nucleon reduced mass mu: 918.7086 electron masses
Neutron mass fraction f: 0.500344
kappa: 2.31606e+04 1/angstrom
Effective range input rho: 1.750e-05 angstrom
kappa*rho: 0.40531
Normalization factor 1/(1-kappa*rho): 1.68155
alpha_E with rho=0: 3.7762e-16 angstrom^3
alpha_E result: 6.3499e-16 angstrom^3
alpha_E converted: 0.6350 fm^3
alpha_E at rho=1.70e-05 angstrom: 6.2286e-16 angstrom^3
alpha_E at rho=1.80e-05 angstrom: 6.4760e-16 angstrom^3
Square-well width: 2.1457e-05 angstrom
Square-well alpha_E / zero-range alpha_E: 0.99560
Mean of ln(E/B): 0.802961
Logarithmic mean excitation: 4.9655e+06 eV
B / electron rest energy: 4.35337
Closed logarithmic bracket: 3.60039
Full logarithmic bracket: 3.62088
Coulomb part of full bracket: 3.18520
Transverse part: 0.43568
Coulomb share: 87.97 percent
Full/closed bracket: 1.00569
1S density at nucleus: 2.14631 1/angstrom^3
Shift scale 5 c density alpha_E: 2.5410e-11 eV
1S shift, closed formula: -9.1487e-11 eV
1S shift, full electron-mass dependence: -9.2008e-11 eV
Full 1S shift converted: -22.247 kHz
```
